# Stability Fields of Three Polymorphs with Linear Gibbs Energies, part 1

(Sections cited here and not found follow in the second part.)

A crystal can adopt three polymorphs, numbered $i=1,2,3$. At temperature $T$ and pressure $P$ their Gibbs energies per formula unit are modelled as

$$G_i(T,P)=E_i-TS_i+PV_i ,\qquad (1)$$

with constant energies $E_i$, entropies $S_i$ and volumes $V_i$. A phase is called stable at $(T,P)$ if its Gibbs energy is strictly lower than that of every other phase on the list. This is a comparison between listed phases. It says nothing about mechanical stability, about the rate of a transformation, or about phases left off the list.

The unrestricted plane contains all real $T$ and $P$. Negative pressure means tension. Negative $T$ has no meaning for a crystal in equilibrium and enters here as an algebraic continuation of (1). The task is to prove that each phase is stable somewhere in this plane if the three points $q_i=(S_i,V_i)$ are not collinear, and then to find out what the theorem does and does not say about a material such as hafnia.

## First half: the theorem and its geometry

### (a) Which quantities decide the question, and how is non-collinearity expressed?

**Solution.** Stability depends on differences of Gibbs energies. Take phase 1 as reference and define, for $i=2,3$,

$$a_i=E_i-E_1,\qquad s_i=S_i-S_1,\qquad v_i=V_i-V_1 .$$

Subtracting $G_1$ from $G_2$ and $G_3$ gives two energy gaps,

$$u_2\equiv G_2-G_1=a_2-s_2T+v_2P,\qquad u_3\equiv G_3-G_1=a_3-s_3T+v_3P. \qquad (2)$$

A function of $T$ and $P$ common to all three phases cancels in (2). The Gibbs energies themselves may therefore be curved; what the argument needs is that their differences are linear.

The vectors from $q_1$ to the other two points are $(s_2,v_2)$ and $(s_3,v_3)$. The three points lie on one line if and only if these vectors are linearly dependent, which includes the case of coincident points. Two vectors in the plane are dependent if and only if their determinant vanishes. Hence the points are not collinear if and only if

$$D\equiv s_2v_3-s_3v_2\neq0. \qquad (3)$$

The magnitude $|D|$ is twice the area of the triangle $q_1q_2q_3$. To see how $D$ depends on the numbering, restore the original quantities:

$$\begin{aligned}
D&=(S_2-S_1)(V_3-V_1)-(S_3-S_1)(V_2-V_1)\\
&=S_2V_3-S_2V_1-S_1V_3+S_1V_1-S_3V_2+S_3V_1+S_1V_2-S_1V_1\\
&=S_1(V_2-V_3)+S_2(V_3-V_1)+S_3(V_1-V_2).
\end{aligned}$$

The last line is unchanged by the cyclic replacement $1\to2\to3\to1$. A formula derived for phase 1 can therefore be carried over to phases 2 and 3 by cyclic relabelling, with the same $D$.

### (b) Show that any pair of gaps $(u_2,u_3)$ occurs at one point of the plane. Where do all three phases coexist?

**Solution.** Prescribe $u_2$ and $u_3$ and rearrange (2) as equations for $T$ and $P$:

$$s_2T-v_2P=a_2-u_2,\qquad s_3T-v_3P=a_3-u_3 .$$

The determinant of the coefficients is $s_2(-v_3)-(-v_2)s_3=-D$. It is non-zero, so there is one solution and no more.

To find $T$, multiply the first equation by $v_3$ and the second by $v_2$, and subtract. The terms in $P$ are $-v_2v_3P+v_3v_2P=0$, which leaves

$$T=\frac{(a_2-u_2)v_3-(a_3-u_3)v_2}{D}. \qquad (4)$$

To find $P$, multiply the first equation by $s_3$ and the second by $s_2$, and subtract. The terms in $T$ cancel, and the terms in $P$ are $(-v_2s_3+v_3s_2)P=DP$. Therefore

$$P=\frac{(a_2-u_2)s_3-(a_3-u_3)s_2}{D}. \qquad (5)$$

Three-phase coexistence means $u_2=u_3=0$. It occurs at the single triple point

$$T^*=\frac{a_2v_3-a_3v_2}{D},\qquad P^*=\frac{a_2s_3-a_3s_2}{D}. \qquad (6)$$

The energies $E_i$ enter the numerators and not $D$. Changing their differences moves the triple point but cannot remove it from the unrestricted plane. It can, however, move it to negative temperature or to a pressure beyond the model's range.

### (c) Prove the theorem by naming, for each phase, a point at which it is stable.

**Solution.** Choose an energy $\varepsilon>0$ and require $u_2=u_3=\varepsilon$. By part (b) this happens at one point, and there phase 1 lies below both competitors by the margin $\varepsilon$. Subtracting (6) from (4) and (5) gives the displacement of this point from the triple point:

$$T-T^*=\frac{-\varepsilon v_3+\varepsilon v_2}{D}=\frac{\varepsilon(V_2-V_3)}{D},\qquad
P-P^*=\frac{-\varepsilon s_3+\varepsilon s_2}{D}=\frac{\varepsilon(S_2-S_3)}{D}.$$

The reference values $V_1$ and $S_1$ have cancelled. For $(i,j,k)$ equal to $(1,2,3)$, $(2,3,1)$ or $(3,1,2)$, cyclic relabelling gives

$$\delta_i=\varepsilon\,d_i,\qquad d_i=\frac{1}{D}\,(V_j-V_k,\;S_j-S_k), \qquad (7)$$

where the first component is a change of temperature and the second a change of pressure.

The claim can be confirmed from (1) without relying on the relabelling. A displacement $(\delta T,\delta P)$ changes $G_j-G_i$ by $-(S_j-S_i)\delta T+(V_j-V_i)\delta P$. Inserting $\delta_i$ gives

$$\frac{\varepsilon}{D}\left[-(S_j-S_i)(V_j-V_k)+(V_j-V_i)(S_j-S_k)\right].$$

Measure entropies and volumes from phase $i$, writing $\sigma_j=S_j-S_i$, $\nu_j=V_j-V_i$, and likewise for $k$. The bracket becomes

$$-\sigma_j(\nu_j-\nu_k)+\nu_j(\sigma_j-\sigma_k)=\sigma_j\nu_k-\sigma_k\nu_j=D,$$

by the cyclic invariance of $D$. So $G_j-G_i$ rises from zero to $\varepsilon$. The difference $G_j-G_k$ changes by

$$\frac{\varepsilon}{D}\left[-(S_j-S_k)(V_j-V_k)+(V_j-V_k)(S_j-S_k)\right]=0 .$$

It follows that $G_k-G_i=\varepsilon$ as well. Phase $i$ is strictly lowest at the displaced point. Since $i$ was any of the three phases, the theorem is proved.

The direction of $\delta_i$ has a thermodynamic meaning. Along the line $G_j=G_k$, equation (1) gives $-(S_j-S_k)\,dT+(V_j-V_k)\,dP=0$. If the volumes differ, this is the Clapeyron slope

$$\frac{dP}{dT}=\frac{S_j-S_k}{V_j-V_k},$$

and (7) has the same ratio of components. The witness for phase $i$ therefore sits on the $j$–$k$ coexistence line. On this side of the triple point the coexistence of $j$ and $k$ is metastable, because $i$ lies below both. Reversing the sign of $\varepsilon$ leads to the other side, where $j$ and $k$ are equal and both lie below $i$.

The factor $1/D$ shows what happens as the points approach a line with finite separations: the witness, where both gaps equal $\varepsilon$, moves away from the triple point without limit. The triple point itself generally runs off as well, so this is a statement about their separation, not about the position of the witness in the plane. For the two end phases this is no obstacle. Seen from an end point, the other two points lie in nearly the same direction, so a finite displacement raises both gaps to at least $\varepsilon$, though not equally.

The phase $i$ whose point lies between the others is different. Let $q_i$ approach $(1-\lambda)q_j+\lambda q_k$ with $0<\lambda<1$. The mean $(1-\lambda)(G_j-G_i)+\lambda(G_k-G_i)$ is zero at the triple point, and its coefficients of $T$ and $P$ are, up to sign, the components of $(1-\lambda)q_j+\lambda q_k-q_i$, which tend to zero. The smaller gap cannot exceed this mean, so a fixed margin requires an ever larger displacement. The field of the middle phase is guaranteed, but it may offer a useful margin only far from the triple point.

### (d) What is the complete field of phase $i$, and what angle does it occupy?

**Solution.** Let $g_j=G_j-G_i$ and $g_k=G_k-G_i$ at an arbitrary point. By part (c), a displacement $d_j$ lowers phase $j$ by one unit of energy relative to both other phases. A displacement $-g_jd_j$ therefore raises $j$ by $g_j$ relative to $i$ and $k$, while $-g_kd_k$ raises $k$ by $g_k$ relative to $i$ and $j$. The changes add because the differences are linear. Since a pair of gaps fixes one point, every point of the plane can be written as

$$(T,P)=(T^*,P^*)-g_jd_j-g_kd_k. \qquad (8)$$

Phase $i$ is stable if and only if $g_j>0$ and $g_k>0$. Its field is the open wedge spanned by the directions $-d_j$ and $-d_k$, with its apex at the triple point. On the edge along $-d_j$ we have $g_k=0$ and $g_j>0$, so $i$ and $k$ coexist there below $j$. The three vectors in (7) sum to zero, hence $d_i=-d_j-d_k$. The witness of part (c) is the member of the wedge with equal gaps.

An angle in a diagram of temperature against pressure has a value after scales are chosen. Let the axes be $T/T_0$ and $P/P_0$, with positive constants $T_0$ and $P_0$, and draw the triangle with vertices $r_i=(T_0S_i,P_0V_i)$, whose coordinates are both energies. In the scaled diagram the two edge directions are

$$-d_j\;\to\;\frac{1}{DT_0P_0}\bigl(P_0(V_i-V_k),\,T_0(S_i-S_k)\bigr),$$

$$-d_k\;\to\;\frac{1}{DT_0P_0}\bigl(P_0(V_j-V_i),\,T_0(S_j-S_i)\bigr).$$

These are the triangle sides $r_i-r_k$ and $r_j-r_i$ with their components interchanged and a common factor applied. Interchanging components is a reflection, which preserves the angle between two vectors. A common factor preserves it too, even if negative, because both vectors reverse together.

Let $\theta_i$ be the interior angle at $r_i$, between $r_j-r_i$ and $r_k-r_i$. Reversing the second vector gives $r_i-r_k$ and replaces the angle by its supplement. The wedge angle is therefore

$$\phi_i=\pi-\theta_i. \qquad (9)$$

A non-degenerate triangle has $0<\theta_i<\pi$, so each field occupies less than a half plane. The sum is $\phi_1+\phi_2+\phi_3=3\pi-\pi=2\pi$: the wedges and their edges fill the plane. The individual angles depend in general on the ratio of $T_0$ to $P_0$; the sum and the bound $\phi_i<\pi$ do not. A phase whose vertex is blunt has a narrow field.

### (e) Apply the results to a monoclinic, a polar orthorhombic and a tetragonal phase with parameters in the regime of hafnia.

The labels are M, O and T; as a subscript, $\mathrm T$ denotes the tetragonal phase. Values are relative to M and per formula unit. They are rough round inputs, not computed or measured properties.

| Phase | $E$ (meV) | $S$ (meV/K) | $V$ (Å$^3$) |
|---|---:|---:|---:|
| M | 0 | 0 | 0 |
| O | 65 | 0.012 | −1.30 |
| T | 150 | 0.075 | −1.70 |

**Solution.** Number the phases in the order M, O, T. Then

$$D=(0.012)(-1.70)-(0.075)(-1.30)=0.0771\ \text{meV Å}^3/\text{K},$$

which is non-zero, so the theorem applies. Equation (6) gives

$$T^*=\frac{65(-1.70)-150(-1.30)}{0.0771}=\frac{-110.5+195}{0.0771}\approx1096\ \text{K},$$

$$P^*=\frac{65(0.075)-150(0.012)}{0.0771}\approx39.88\ \text{meV/Å}^3 .$$

Since 1 GPa is 6.2415 meV/Å$^3$, the triple-point pressure is 6.39 GPa.

The Clapeyron slopes are −1.5 MPa/K for M–O, −25 MPa/K for O–T and −7.1 MPa/K for M–T. All are negative because in each pair the phase with the higher entropy has the smaller volume. With $T_0=1000$ K and $P_0=10$ GPa, the wedge angles of M, O and T are 153.2°, 60.0° and 146.9°. The polar phase has the narrowest field on these scales.

For a margin of 10 meV, the displacement that favours O has the temperature component

$$\delta T=\frac{10\,(V_{\mathrm T}-V_{\mathrm M})}{D}=\frac{10(-1.70)}{0.0771}\approx-220\ \text{K}.$$

Its pressure component is $10(0.075)/0.0771$ meV/Å$^3$, or about 1.56 GPa. The witness lies at about 875 K and 7.95 GPa. The corresponding points for M and T are 1148 K, 5.08 GPa and 1265 K, 6.14 GPa. All three have positive temperature and pressure, so within this three-phase model each phase has a field in the physical quadrant.

## Second half: collinearity, restrictions and real materials

The Gibbs energies are $G_i=E_i-TS_i+PV_i$, and $q_i=(S_i,V_i)$. If the determinant $D$ of the entropy and volume differences is non-zero, there is one triple point $(T^*,P^*)$. The displacement $d_i=(V_j-V_k,S_j-S_k)/D$, with $(i,j,k)$ cyclic, lowers phase $i$ by one unit of energy relative to both others. The field of phase $i$ is the wedge spanned from the triple point by $-d_j$ and $-d_k$. In the example M, O and T have energies 0, 65 and 150 meV, entropies 0, 0.012 and 0.075 meV/K, and volumes 0, −1.30 and −1.70 Å$^3$. Their triple point is at 1096 K and 6.39 GPa.

### (f) Is non-collinearity necessary as well as sufficient?

**Solution.** Suppose that the points are collinear and $q_1\neq q_3$. Number the phases so that $q_2$ lies on the segment between the other two:

$$q_2=(1-\lambda)q_1+\lambda q_3,\qquad 0\leq\lambda\leq1 .$$

In the combination $(1-\lambda)G_1+\lambda G_3-G_2$ the coefficients of $T$ and $P$ vanish. What remains is a constant,

$$(1-\lambda)(G_1-G_2)+\lambda(G_3-G_2)=c,\qquad c=(1-\lambda)E_1+\lambda E_3-E_2. \qquad (10)$$

The left side is a weighted mean of the two margins by which phase 2 lies below its competitors. The smaller margin cannot exceed the mean, so phase 2 can never be lowest by more than $c$.

This bound is reached. For $0<\lambda<1$, the difference $h=G_3-G_1$ is a non-constant linear function of position and vanishes somewhere. There the two margins are equal, and by (10) both equal $c$. For $\lambda=0$ the points $q_1$ and $q_2$ coincide and $G_1-G_2=c$ everywhere, while $G_3-G_2$ can be made as large as desired. The case $\lambda=1$ is the same with 1 and 3 exchanged.

Hence phase 2 has a field if $c>0$ and has none if $c\leq0$. For $0<\lambda<1$ the shape of the field follows by inserting $G_3-G_2=h+G_1-G_2$ into (10):

$$G_1-G_2=c-\lambda h,\qquad G_3-G_2=c+(1-\lambda)h .$$

Both are positive when

$$-\frac{c}{1-\lambda}<h<\frac{c}{\lambda},$$

which is a strip between parallel coexistence lines. For $0<\lambda<1$ the end phases have fields as well. For large positive $h$, phase 1 lies far below phase 3, and $G_2-G_1=\lambda h-c$ is positive. For large negative $h$, phase 3 is lowest by the same reasoning. If two points coincide, as for $\lambda=0$ or $\lambda=1$, the difference of those two phases is constant and at most one of them has a field.

All three phases can thus be stable although their points are collinear. Non-collinearity is sufficient, not necessary. What it adds is independence from the energies: for collinear points the middle phase needs a low enough $E_2$, while for non-collinear points any finite energies will do. If all three points coincide, every difference is constant, and at most one phase is strictly lowest anywhere.

### (g) What survives when temperature must be positive, or when the pressure is fixed at zero?

Non-collinear entropy–volume points guarantee each of the three phases a field in the unrestricted plane whatever the energies, though collinear points can also allow all three fields if the middle phase has a low enough energy. What remains is the question just posed about restricted temperature and pressure, then the effect of a fourth phase, and the size of the effects left out for a hafnia capacitor.
